# Energy normalisation and Coulomb phase shifts by the Milne phase-amplitude method: a program that tests the result

```python
# Energy normalisation and Coulomb phase shift of continuum orbitals (hartree atomic units).
# P'' + w P = 0, w = 2(E-V) - l(l+1)/r^2, V -> -z/r + U, k = sqrt(2E).
# Under test: P = sqrt(2/pi) zeta^(-1/2) sin(phi), phi' = zeta -> k, is normalised to delta(E-E');
# y = zeta^(-1/2) obeys Milne's y''+w y = y^-3; s = zeta^2 follows from the asymptotic Stromgren
# iteration s <- w + (5/16)(s'/s)^2 - s''/(4s); and
# delta = phi(r1) + int_r1^inf (zeta-k-z/kr) dr - theta(r1),
# theta = kr + (z/k) ln 2kr - l pi/2 + sigma_l.  C: amplitude in P_raw = C zeta^(-1/2) sin(phi).
# F, G: Coulomb functions. U = -alpha/(2 (r^2+rc^2)^2) is a model tail.
import numpy as np, sympy as sp, mpmath as mp
from math import factorial, pi
from scipy.special import lambertw, loggamma
from scipy.interpolate import CubicSpline
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, scf
EV = physical_constants['Hartree energy in eV'][0]
RC2, ALPHA = 4, 10.0
mp.mp.dps = 20

# symbolic: the phase-amplitude form solves the radial equation
t = sp.symbols('t'); ph = sp.Function('ph')(t); ze = ph.diff(t); ss = ze**2
Ps = ze**sp.Rational(-1, 2)*sp.sin(ph)
ws = ss - sp.Rational(5, 16)*(ss.diff(t)/ss)**2 + ss.diff(t, 2)/(4*ss)
assert sp.simplify(sp.expand(Ps.diff(t, 2) + ws*Ps)) == 0

# Taylor-coefficient arithmetic and the Stromgren iteration
def mul(a, b):
    return [sum(a[j]*b[i-j] for j in range(i+1)) for i in range(min(len(a), len(b)))]
def div(a, b):
    q = []
    for i in range(min(len(a), len(b))):
        q.append((a[i] - sum(q[j]*b[i-j] for j in range(i)))/b[0])
    return q
def der(a):
    return [(i+1)*a[i+1] for i in range(len(a)-1)]
def stromgren(r, E, l, z, alpha, n):
    m = 2*n + 3; o = 0*r
    one = [o+1] + [o]*(m-1)
    inv = div(one, [r, o+1] + [o]*(m-2)); inv2 = mul(inv, inv)
    p = div(one, [r*r+RC2, 2*r, o+1] + [o]*(m-3)); p2 = mul(p, p)
    w = [2*E*one[i] + 2*z*inv[i] - l*(l+1)*inv2[i] + alpha*p2[i] for i in range(m)]
    out = [w]
    for _ in range(n):
        s = out[-1]; g = div(der(s), s); g2 = mul(g, g); c = div(der(der(s)), s)
        out.append([w[i] + 5*g2[i]/16 - c[i]/4 for i in range(len(c))])
    return out
def FG(l, E, z, r):
    k = mp.sqrt(2*mp.mpf(E)); r = mp.mpf(r)
    return mp.coulombf(l, -z/k, k*r), mp.coulombg(l, -z/k, k*r)

with mp.workdps(40):
    k = mp.mpf(3)/2; E = k*k/2; z, l = 2, 1
    r0, d = mp.mpf(3), mp.mpf(10)**-10
    fg = [FG(l, E, z, r0+j*d) for j in (-1, 0, 1)]
    def milne_residual(a, b, c):
        y = [mp.sqrt((a*f*f + 2*b*f*g + c*g*g)/k) for f, g in fg]
        return abs((y[0]-2*y[1]+y[2])/d**2 + (2*E+2*z/r0-l*(l+1)/r0**2)*y[1] - y[1]**-3)
    a, b = mp.mpf('1.3'), mp.mpf('0.4')
    assert milne_residual(1, 0, 1) < 1e-12 and milne_residual(a, b, (1+b*b)/a) < 1e-12
    assert milne_residual(2, 0, 2) > 1e-3
    r0 = mp.mpf(2000); f, g = FG(l, E, z, r0); sx = (k/(f*f+g*g))**2
    it = stromgren(r0, E, l, z, 0, 2)
    law = [float((sx-it[n][0])/(2*z*(-1/(4*k*k))**(n+1)*factorial(2*n+2)/r0**(2*n+3))) for n in range(3)]
    assert max(abs(v-1) for v in law) < 0.05      # next terms are O(tens/r)
    print("Coulomb k=1.5 z=2 l=1 r=2000: (s-s_n)/leading law, n=0,1,2:", *["%.4f" % v for v in law])
    F2, G2 = FG(0, mp.mpf(1)/2, 1, 2); sx = (F2*F2+G2*G2)**-2
    err = [float(abs(v[0]/sx-1)) for v in stromgren(mp.mpf(2), mp.mpf(1)/2, 0, 1, 0, 14)]
    best = int(np.argmin(err))
    assert 0 < best < 14 and err[14] > 10*err[best]
    print("Coulomb k=1 z=1 l=0 r=2 bohr: exact zeta = %.10f 1/bohr" % float(mp.sqrt(sx)))
    for a in (0, 5, 10):
        print(" rel. error of s_n, n=%d..%d:" % (a, a+4), *["%.1e" % v for v in err[a:a+5]])
    print(" best n =", best)

ga, wa = np.polynomial.legendre.leggauss(12); gb, wb = np.polynomial.legendre.leggauss(30)
def outer(r1, r2, E, l, alpha, n, z=1):
    k = np.sqrt(2*E); ra = r1 + (r2-r1)*(ga+1)/2; rb = 2*r1/(gb+1)
    s = stromgren(np.concatenate(([r1, r2], ra, rb)), E, l, z, alpha, n)[-1]
    zt = np.sqrt(s[0]); sig = loggamma(l+1-1j*z/k).imag
    return dict(z1=zt[0], z2=zt[1], q=s[1][0]/(4*s[0][0]), D=(r2-r1)/2*wa@zt[2:14], sig=sig,
                tail=wb@((zt[14:]-k-z/(k*rb))*rb**2)/(2*r1),
                th=k*r1+z/k*np.log(2*k*r1)-l*pi/2+sig)
wrap = lambda v: (v+pi) % (2*pi) - pi

# Milne equation integrated inward from r=60 to r=2
o = outer(60.0, 61.0, 0.5, 0, 0.0, 4); y0 = o['z1']**-0.5
sol = solve_ivp(lambda r, v: [v[1], v[0]**-3-(1+2/r)*v[0], v[0]**-2], (60, 2),
                [y0, -y0*o['q'], o['th']-o['tail']], method='DOP853', rtol=1e-12, atol=1e-13)
zm, pm = sol.y[0, -1]**-2, sol.y[2, -1]
assert abs(zm/float(mp.sqrt(sx))-1) < 1e-8 and abs(wrap(pm-float(mp.atan2(F2, G2)))) < 1e-8
print(" Milne inward 60->2 bohr: zeta = %.10f 1/bohr, phi = %.8f rad" % (zm, pm))

# grid x = r + ln r and Numerov
h = 0.01; x = np.arange(np.log(1e-6), 406.0, h); r = lambertw(np.exp(x)).real; rp = r/(1+r)
def numerov(V, Z, Es, ls, m):
    Es, ls = np.array(Es, float), np.array(ls); R = r[:m, None]; J = rp[:m, None]
    T = h*h/12*(J**2*(2*(Es-V[:m, None])-ls*(ls+1)/R**2) - (1+4*R)/(4*(1+R)**4))
    c = (2-10*T)/(1+T); y = np.empty_like(T)
    y[:2] = (1+T[:2])*R[:2]**(ls+1)*(1-Z*R[:2]/(ls+1))/np.sqrt(J[:2])
    for i in range(1, m-1):
        y[i+1] = c[i]*y[i] - y[i-1]
    return y/(1+T)*np.sqrt(J)
idx = lambda v: int(np.searchsorted(r, v))
partner = lambda i, E: idx(r[i] + pi/(2*np.sqrt(2*E+2/r[i])))
def finish(P, i, sn, cs, o):
    o['N'] = int(np.sum(P[1:i+1]*P[:i] < 0)); o['C'] = np.hypot(sn, cs)
    o['phi'] = o['N']*pi + np.arctan2(sn, cs) % pi; o['delta'] = o['phi'] + o['tail'] - o['th']
    return o
def two_point(P, i, E, l, alpha=0.0, n=4):
    j = partner(i, E); o = outer(r[i], r[j], E, l, alpha, n)
    a1, a2 = np.sqrt(o['z1'])*P[i], np.sqrt(o['z2'])*P[j]
    return finish(P, i, a1, (a2-a1*np.cos(o['D']))/np.sin(o['D']), o)
def one_point(P, i, E, l, alpha=0.0):
    o = outer(r[i], r[i]+1, E, l, alpha, 4)
    dP = (45*(P[i+1]-P[i-1]) - 9*(P[i+2]-P[i-2]) + P[i+3]-P[i-3])/(60*h*rp[i])
    return finish(P, i, np.sqrt(o['z1'])*P[i], (dP+o['q']*P[i])/np.sqrt(o['z1']), o)
def match_FG(P, i, E, l):
    j = partner(i, E)
    M = np.array([[float(v) for v in FG(l, E, 1, float(r[m]))] for m in (i, j)])
    a, b = np.linalg.solve(M, [P[i], P[j]])
    return np.hypot(a, b)*(2*E)**0.25, np.arctan2(b, a)
chan = [(E, l) for l in (0, 2) for E in (0.1, 0.8, 2.0)]
Es, ls = [c[0] for c in chan], [c[1] for c in chan]; i1 = idx(30.0); i3 = idx(3.0)

# hydrogen
PH = numerov(-1/r, 1, Es, ls, idx(70.0)); wd = wp = 0
for c, (E, l) in enumerate(chan):
    o = two_point(PH[:, c], i1, E, l); k = np.sqrt(2*E)
    ref = np.sqrt(2/(pi*k))*float(mp.coulombf(l, -1/k, k*float(r[i3])))
    wd = max(wd, abs(o['delta'])); wp = max(wp, abs(np.sqrt(2/pi)*PH[i3, c]/o['C']-ref))
assert wd < 1e-6 and wp < 1e-6
print("hydrogen: max |delta| = %.1e rad, max |P - sqrt(2/pi k)F| at 3 bohr = %.1e a.u." % (wd, wp))

# As+ : restricted, spherically averaged Hartree-Fock, fractional 4p
mol = gto.M(atom='As 0 0 0', basis='def2-tzvp', charge=1, spin=0, verbose=0); nb = mol.nao
S = mol.intor('int1e_ovlp'); hc = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
eri = mol.intor('int2e').reshape(nb, nb, nb, nb)
JK = (eri - 0.5*eri.transpose(0, 2, 1, 3)).reshape(nb*nb, nb*nb)
loc = mol.ao_loc_nr()
lao = np.concatenate([[mol.bas_angular(i)]*int(loc[i+1]-loc[i]) for i in range(mol.nbas)])
occ = {0: [2.0]*4, 1: [2.0]*6+[2/3]*3, 2: [2.0]*5}
D = np.array(scf.hf.init_guess_by_minao(mol)); Fs, es = [], []
for cyc in range(150):
    Fk = hc + (JK@D.ravel()).reshape(nb, nb); e = Fk@D@S - S@D@Fk
    if cyc > 0 and abs(e).max() < 1e-7: break
    Fs, es = (Fs+[Fk])[-8:], (es+[e.ravel()])[-8:]; m = len(Fs)
    B = np.ones((m+1, m+1)); B[m, m] = 0; G = np.array(es)@np.array(es).T; B[:m, :m] = G/G.max()
    co = np.linalg.lstsq(B, np.eye(m+1)[m], rcond=None)[0][:m]
    Fx = np.tensordot(co, np.array(Fs), 1); cols = []
    for l, oc in occ.items():
        a = np.where(lao == l)[0]; ev, U = eigh(Fx[np.ix_(a, a)], S[np.ix_(a, a)])
        blk = np.zeros((nb, len(oc))); blk[a] = U[:, :len(oc)]*np.sqrt(oc); cols.append(blk)
    Cw = np.hstack(cols); D = Cw@Cw.T
assert abs(e).max() < 1e-7
dens = lambda R, n: ((mol.eval_gto('GTOval_sph', np.outer(R, n))@Cw)**2).sum(1)
rho = np.zeros_like(r); m = idx(40.0); rho[:m] = dens(r[:m], [0, 0, 1.0])
sub = np.arange(0, idx(8.0), 50)
assert abs(dens(r[sub], [0.36, 0.48, 0.8])/rho[sub]-1).max() < 1e-6
Nin = CubicSpline(x, 4*pi*r*r*rho*rp).antiderivative()(x)
Iin = CubicSpline(x, 4*pi*r*rho*rp).antiderivative()(x)
VH = Nin/r + Iin[-1] - Iin; V = -33/r + VH - (3*rho/pi)**(1/3)
ia = idx(1.0)
with mol.with_rinv_origin((0, 0, float(r[ia]))):
    assert abs(np.sum(D*mol.intor('int1e_rinv')) - VH[ia]) < 1e-6
assert abs(Nin[-1]-32) < 1e-7 and abs(r[i1]*V[i1]+1) < 1e-7
print("As+ HF/def2-TZVP: energy = %.5f Eh, electrons = %.8f" % (0.5*np.sum(D*(hc+Fk)), Nin[-1]))
print("grid step h = %.2f, r_min = %.0e bohr, r1 = %.6f bohr, r1*V(r1) = %.9f" % (h, r[0], r[i1], r[i1]*V[i1]))

PA = numerov(V, 33, Es, ls, idx(70.0))
print("As+ static+exchange: l, E/Eh, E/eV, nodes, delta/rad, delta/pi, d(delta), dC/C vs F,G")
for c, (E, l) in enumerate(chan):
    P = PA[:, c]; o = two_point(P, i1, E, l); Cr, dr = match_FG(P, i1, E, l)
    assert abs(wrap(o['delta']-dr)) < 1e-6 and abs(o['C']/Cr-1) < 1e-6
    for R in (27.0, 35.0, 48.0, 60.0):
        p = one_point(P, idx(R), E, l)
        assert abs(p['C']/Cr-1) < 1e-6 and abs(p['delta']-o['delta']) < 1e-6
    print(" %d %.1f %7.3f %2d %10.6f %9.6f %8.1e %8.1e" % (l, E, E*EV, o['N'], o['delta'],
          o['delta']/pi, wrap(o['delta']-dr), o['C']/Cr-1))
    if (E, l) == (0.1, 2):
        seq = [two_point(P, i1, E, l, n=n) for n in range(4)]
        de = [wrap(v['delta']-dr) for v in seq]; ce = [v['C']/Cr-1 for v in seq]
        assert abs(de[2]) < abs(de[0])/100
    if (E, l) == (0.8, 2): ex, Pex = o, P
print("l=2 E=0.1 Eh, n=0..3, delta error/rad:", *["%.1e" % v for v in de])
print("l=2 E=0.1 Eh, n=0..3, dC/C:", *["%.1e" % v for v in ce])
j = partner(i1, 0.8); k = np.sqrt(1.6)
print("detail l=2, E=0.8 Eh: k = %.8f 1/bohr, eta = %.8f, r2 = %.6f bohr" % (k, -1/k, r[j]))
print(" zeta1 = %.9f, zeta2 = %.9f 1/bohr, Delta = %.8f rad" % (ex['z1'], ex['z2'], ex['D']))
print(" raw P1 = %.8e, raw P2 = %.8e, C = %.8e (raw P -> r^3)" % (Pex[i1], Pex[j], ex['C']))
print(" nodes = %d, phi1 = %.8f rad, tail integral = %.8f rad" % (ex['N'], ex['phi'], ex['tail']))
print(" sigma_2 = %.8f rad, theta(r1) = %.8f rad, delta = %.8f rad" % (ex['sig'], ex['th'], ex['delta']))
print(" scale sqrt(2/pi)/C = %.8e, P(r1) = %.8f a.u., sqrt(2/pi k) = %.8f a.u."
      % (np.sqrt(2/pi)/ex['C'], np.sqrt(2/pi)*Pex[i1]/ex['C'], np.sqrt(2/(pi*k))))

# definition of the delta normalisation: norm of a wave packet
E0, sg = 0.8, 0.06; Eg = np.linspace(E0-7*sg, E0+7*sg, 101); m = idx(250.0)
PW = numerov(V, 33, Eg, [2]*101, m)
Cs = np.array([two_point(PW[:, c], i1, Eg[c], 2, n=3)['C'] for c in range(101)])
psi = PW@(np.sqrt(2/pi)/Cs*np.exp(-(Eg-E0)**2/(2*sg*sg)))*(Eg[1]-Eg[0])
nrm = h*np.sum(psi**2*rp[:m])
assert abs(nrm/(sg*np.sqrt(pi))-1) < 1e-6
print("packet l=2 E0=%.1f width=%.2f Eh: int psi^2 dr = %.9f, int g^2 dE = %.9f Eh" % (E0, sg, nrm, sg*np.sqrt(pi)))

# model polarisation tail
Ut = -ALPHA/(2*(r*r+RC2)**2); PP = numerov(V+Ut, 33, Es, ls, len(r)); iR = idx(390.0)
print("model tail alpha = %.0f, rc = %.0f (a.u.), reference F,G match at %.1f bohr" % (ALPHA, RC2**0.5, r[iR]))
print(" l, E/Eh, delta/rad, error vs ref, missed at r1, -pi int U P^2, alpha/6k r1^3 (rad)")
for c, (E, l) in enumerate(chan):
    P = PP[:, c]; o = two_point(P, i1, E, l, ALPHA); Cr, dr = match_FG(P, iR, E, l)
    assert abs(wrap(o['delta']-dr)) < 1e-6 and abs(o['C']/Cr-1) < 1e-6
    miss = one_point(P, i1, E, l, ALPHA)['delta'] - one_point(P, i1, E, l, 0.0)['delta']
    first = CubicSpline(x[i1:], -2*Ut[i1:]*(P[i1:]/Cr)**2*rp[i1:]).integrate(x[i1], x[-1])
    est = ALPHA/(6*np.sqrt(2*E)*r[i1]**3)
    assert abs(miss/first-1) < 3e-3               # second order and the part beyond the grid end
    if E == 2.0: assert abs(miss/est-1) < 0.1     # oscillating part is about 3/(2 k r1)
    print(" %d %.1f %10.6f %8.1e %.4e %.4e %.4e" % (l, E, o['delta'], wrap(o['delta']-dr), miss, first, est))
print("no test failed")
```

It prints:

```
Coulomb k=1.5 z=2 l=1 r=2000: (s-s_n)/leading law, n=0,1,2: 0.9978 0.9948 0.9914
Coulomb k=1 z=1 l=0 r=2 bohr: exact zeta = 1.4005153017 1/bohr
 rel. error of s_n, n=0..4: 2.0e-02 2.2e-03 5.5e-04 2.5e-04 2.0e-04
 rel. error of s_n, n=5..9: 2.7e-04 5.4e-04 1.5e-03 5.5e-03 2.5e-02
 rel. error of s_n, n=10..14: 1.6e-01 9.0e-01 6.3e+02 5.1e+02 5.1e+02
 best n = 4
 Milne inward 60->2 bohr: zeta = 1.4005153017 1/bohr, phi = 3.91486052 rad
hydrogen: max |delta| = 1.5e-08 rad, max |P - sqrt(2/pi k)F| at 3 bohr = 2.9e-10 a.u.
As+ HF/def2-TZVP: energy = -2233.57889 Eh, electrons = 32.00000000
grid step h = 0.01, r_min = 1e-06 bohr, r1 = 30.003186 bohr, r1*V(r1) = -1.000000000
As+ static+exchange: l, E/Eh, E/eV, nodes, delta/rad, delta/pi, d(delta), dC/C vs F,G
 0 0.1   2.721  9   9.590408  3.052722  4.1e-11  2.4e-12
 0 0.8  21.769 16   8.978417  2.857919  1.5e-12  5.1e-15
 0 2.0  54.423 22   8.436166  2.685315  2.8e-12 -2.2e-16
 2 0.1   2.721  6   4.821836  1.534838 -1.8e-11 -2.2e-11
 2 0.8  21.769 13   4.425736  1.408755 -1.6e-12 -1.0e-15
 2 2.0  54.423 20   4.125799  1.313283 -3.7e-12 -4.4e-16
l=2 E=0.1 Eh, n=0..3, delta error/rad: 1.5e-03 -4.2e-06 3.0e-08 -1.7e-10
l=2 E=0.1 Eh, n=0..3, dC/C: 5.6e-05 -3.0e-07 1.9e-09 1.2e-10
detail l=2, E=0.8 Eh: k = 1.26491106 1/bohr, eta = -0.79056942, r2 = 31.223324 bohr
 zeta1 = 1.288401762, zeta2 = 1.287589376 1/bohr, Delta = 1.57152686 rad
 raw P1 = -3.49705098e-03, raw P2 = -1.51211822e-03, C = 4.32554878e-03 (raw P -> r^3)
 nodes = 13, phi1 = 42.00288006 rad, tail integral = -0.08652222 rad
 sigma_2 = -0.74187992 rad, theta(r1) = 37.49062198 rad, delta = 4.42573587 rad
 scale sqrt(2/pi)/C = 1.84458574e+02, P(r1) = -0.64506104 a.u., sqrt(2/pi k) = 0.70943084 a.u.
packet l=2 E0=0.8 width=0.06 Eh: int psi^2 dr = 0.106347231, int g^2 dE = 0.106347231 Eh
model tail alpha = 10, rc = 2 (a.u.), reference F,G match at 390.0 bohr
 l, E/Eh, delta/rad, error vs ref, missed at r1, -pi int U P^2, alpha/6k r1^3 (rad)
 0 0.1   9.778761  6.1e-08 1.1322e-04 1.1316e-04 1.3798e-04
 0 0.8   9.129927 -2.1e-09 4.9375e-05 4.9355e-05 4.8785e-05
 0 2.0   8.561607 -2.2e-07 2.9864e-05 2.9851e-05 3.0854e-05
 2 0.1   5.115415  6.1e-08 1.1645e-04 1.1639e-04 1.3798e-04
 2 0.8   4.628656 -1.9e-09 4.8665e-05 4.8644e-05 4.8785e-05
 2 2.0   4.285599 -2.2e-07 3.0920e-05 3.0907e-05 3.0854e-05
no test failed
```
